# The Circular Trough and Sign Change of a Jahn-Teller Hole: test program

```python
# RESULT UNDER TEST: a hole in a degenerate orbital pair, coupled linearly to an
# e mode pair (Qx, Qy), has the energy matrix
#     K (Qx^2 + Qy^2)/2 + F (Qx sz + Qy sx)
# whose lower surface is a circular trough of radius F/K and depth F^2/(2K).
# A real electronic state carried once around the trough changes sign, so the
# vibronic levels have half-odd angular momentum j.
# K: force constant, F: linear coupling, sx, sy, sz: Pauli matrices,
# E_JT: trough depth, hw: vibrational quantum, D = E_JT/hw,
# B = hw^2/(4 E_JT): rotor constant of motion along the trough.
# Model energies are in eV and lengths in nm; molecular geometries in angstrom.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from pyscf import gto, scf, lib

lib.num_threads(1)
sx = np.array([[0.0, 1.0], [1.0, 0.0]])
sz = np.diag([1.0, -1.0])
sy = np.array([[0, -1j], [1j, 0]])

# ---------------- inputs of the worked example ----------------
hw, E_JT, mass_u, temperature = 0.075, 0.10, 12.0, 300.0
kappa_trial, spin_orbit_trial = 0.01, 0.001
eV = const.e
mass = mass_u * const.atomic_mass
omega = hw * eV / const.hbar
K = mass * omega**2 / eV * 1e-18               # eV/nm^2
F = np.sqrt(2 * K * E_JT)                      # eV/nm
rho0 = F / K                                   # nm
length = np.sqrt(const.hbar / (mass * omega)) * 1e9
B = const.hbar**2 / (2 * mass * (rho0 * 1e-9)**2) / eV
kT = const.k * temperature / eV
D = E_JT / hw
assert abs(B - hw**2 / (4 * E_JT)) < 1e-10


def coupling(x, y, strain=0.0, kappa=0.0, spin_orbit=0.0):
    G = kappa * K
    h = (F * x + strain / 2 + G * (x*x - y*y)) * sz + (F * y - 2*G*x*y) * sx
    return h + spin_orbit / 2 * sy if spin_orbit else h


def lower_energy(x, y, **terms):
    return K*(x*x + y*y)/2 + np.linalg.eigvalsh(coupling(x, y, **terms))[0]


def loop_product(radius, steps=720, **terms):
    states = []
    for a in 2 * np.pi * np.arange(steps) / steps:
        h = coupling(radius*np.cos(a), radius*np.sin(a), **terms)
        states.append(np.linalg.eigh(h)[1][:, 0])
    product = 1.0
    for i in range(steps):
        overlap = np.vdot(states[i], states[(i + 1) % steps])
        product = product * overlap / abs(overlap)
    return product


def radial_minima(low=0.3, **terms):
    found = []
    for a in np.linspace(0, 2*np.pi, 25):
        fit = minimize_scalar(
            lambda r: lower_energy(r*np.cos(a), r*np.sin(a), **terms),
            bounds=(low*rho0, 3*rho0), method="bounded",
            options={"xatol": 1e-10})
        found.append((fit.x, fit.fun))
    return np.array(found)


# ---------------- trough, gap and electronic state ----------------
trough = radial_minima()
assert np.allclose(trough[:, 0], rho0, rtol=1e-4)
assert np.allclose(trough[:, 1], -E_JT, atol=1e-8)
gap = np.ptp(np.linalg.eigvalsh(coupling(rho0*0.6, rho0*0.8)))
assert abs(gap - 4 * E_JT) < 1e-10
for a in (0.4, 2.0, 5.1):
    v = np.array([-np.sin(a/2), np.cos(a/2)])
    h = coupling(rho0*np.cos(a), rho0*np.sin(a))
    assert np.allclose(h @ v, -F * rho0 * v)
sign_trough = loop_product(rho0)
assert abs(sign_trough + 1) < 1e-10

# three or four electrons in the pair: energies and determinant signs
steps = 360
orbitals = []
for a in 2*np.pi*np.arange(steps)/steps:
    e, c = np.linalg.eigh(-coupling(rho0*np.cos(a), rho0*np.sin(a)))
    orbitals.append(c)
    assert abs(2*e[0] + e[1] + F*rho0) < 1e-10
    assert abs(2*e[0] + 2*e[1]) < 1e-10
sign3 = sign4 = 1.0
for i in range(steps):
    s = orbitals[i].T @ orbitals[(i + 1) % steps]
    sign3 *= np.sign(np.linalg.det(s) * s[0, 0])
    sign4 *= np.sign(np.linalg.det(s)**2)
assert sign3 == -1 and sign4 == 1

# damped classical motion with the force from the diagonalized state
g = np.sqrt(2 * D)


def damped(t, state):
    x, y, vx, vy = state
    c = np.linalg.eigh(x*sz + y*sx)[1][:, 0]
    return [vx, vy, -x - g*(c @ sz @ c) - 0.5*vx,
            -y - g*(c @ sx @ c) - 0.5*vy]


end = solve_ivp(damped, (0, 70), [0.05, 0.02, 0.0, 0.2],
                rtol=1e-8, atol=1e-10).y[:, -1]
assert abs(np.hypot(end[0], end[1]) - g) < 1e-4
assert np.hypot(end[2], end[3]) < 1e-4


# ---------------- full quantum levels, in units of hw ----------------
def vibronic(depth, max_quanta):
    basis = [(n, m) for n in range(max_quanta + 1)
             for m in range(max_quanta + 1 - n)]
    index = {b: i for i, b in enumerate(basis)}
    size = len(basis)
    ax, ay = np.zeros((size, size)), np.zeros((size, size))
    for (n, m), i in index.items():
        if n:
            ax[index[n-1, m], i] = np.sqrt(n)
        if m:
            ay[index[n, m-1], i] = np.sqrt(m)
    quanta = np.diag([n + m + 1.0 for n, m in basis])
    h = np.kron(np.eye(2), quanta) + np.sqrt(depth) * (
        np.kron(sz, ax + ax.T) + np.kron(sx, ay + ay.T))
    # J = i R with R real, so J^2 = R^T R
    R = np.kron(np.eye(2), ay.T @ ax - ax.T @ ay)
    R += np.kron(np.array([[0.0, -1.0], [1.0, 0.0]]), np.eye(size)) / 2
    levels, vectors = eigh(h, subset_by_index=[0, 5])
    j_squared = np.sum((R @ vectors)**2, axis=0)
    return levels, j_squared, h[0, 0], np.abs(h @ R - R @ h).max()


levels, j2, vertical, commutator = vibronic(D, 26)
assert np.allclose(levels, vibronic(D, 21)[0], atol=1e-5)
assert commutator < 1e-9
assert abs(levels[1] - levels[0]) < 1e-8
assert np.allclose(j2[:4], [0.25, 0.25, 2.25, 2.25], atol=1e-6)
assert abs(vertical - 1) < 1e-12
ratios = []
for depth, cutoff in ((5.0, 27), (10.0, 34)):
    e, jj, _, _ = vibronic(depth, cutoff)
    rotor = 1 / (4 * depth)
    assert np.allclose(jj, [.25, .25, 2.25, 2.25, 6.25, 6.25], atol=1e-5)
    ratios.append((e[2] - e[0]) / (2 * rotor))
assert abs(e[0] - (-depth + 0.5 + rotor/4)) < 2e-3
assert abs(ratios[1] - 1) < 0.15
assert abs(ratios[1] - 1) < 0.7 * abs(ratios[0] - 1)

# the boundary sign alone decides between a singlet and a doublet
points = 400
ring_levels = {}
for sign in (1, -1):
    ring = 2*np.eye(points) - np.eye(points, k=1) - np.eye(points, k=-1)
    ring[0, -1] = ring[-1, 0] = -sign
    ring_levels[sign] = np.linalg.eigvalsh(ring)[:3]*(points/(2*np.pi))**2
assert np.allclose(ring_levels[1], [0, 1, 1], atol=1e-3)
assert np.allclose(ring_levels[-1], [0.25, 0.25, 2.25], atol=1e-3)

# ---------------- strain, quadratic and spin-orbit terms ----------------
tilt = np.ptp(radial_minima(strain=0.05)[:, 1])
assert abs(tilt - 0.05) < 1e-6
for strain, survives in ((0.3, True), (0.5, False)):
    x = np.linspace(-3*rho0, -1e-4*rho0, 3001)
    u = np.array([lower_energy(q, 0.0, strain=strain) for q in x])
    has_minimum = np.any((u[1:-1] < u[:-2]) & (u[1:-1] < u[2:]))
    assert bool(has_minimum) == survives
    expected_sign = -1 if survives else 1
    assert abs(loop_product(rho0, strain=strain) - expected_sign) < 1e-10
d = 1e-3 * rho0
assert (lower_energy(-rho0, d, strain=0.3)
        < lower_energy(-rho0, 0.0, strain=0.3))


def barrier_formula(kappa):
    return 4 * kappa * E_JT / (1 - 4 * kappa**2)


for kappa in (kappa_trial, 0.1):
    barrier = np.ptp(radial_minima(kappa=kappa)[:, 1])
    assert abs(barrier - barrier_formula(kappa)) < 1e-6
assert abs(loop_product(0.5*rho0/0.1, kappa=0.1) + 1) < 1e-10
assert abs(loop_product(2.0*rho0/0.1, kappa=0.1) - 1) < 1e-10
for so in (0.2, spin_orbit_trial):
    phase = abs(np.angle(loop_product(rho0, steps=1440, spin_orbit=so)))
    formula = np.pi * (1 - so / np.hypot(so, 2*F*rho0))
    assert abs(phase - formula) < 1e-4


# ---------------- real molecules: RHF frozen-orbital hole ----------------
def ring_molecule(amplitude=0.0, angle=0.0, basis="sto-3g", phenol=False):
    atoms = []
    for k in range(6):
        t = k * np.pi / 3
        u = amplitude * np.cos(2*t - angle)
        direction = np.array([np.cos(t), np.sin(t), 0.0])
        atoms.append(["C", (1.39 + u) * direction])
        if phenol and k == 0:
            oxygen = (1.39 + 1.36) * direction
            bend = np.radians(109.0)
            bond = 0.96*np.array([-np.cos(bend), np.sin(bend), 0.0])
            atoms += [["O", oxygen], ["H", oxygen + bond]]
        else:
            atoms.append(["H", (2.48 + u) * direction])
    mol = gto.M(atom=[[s, tuple(p)] for s, p in atoms], basis=basis,
                unit="Angstrom", verbose=0)
    mf = scf.RHF(mol)
    mf.chkfile = None
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    top = mol.nelectron // 2 - 1
    hartree = const.physical_constants["Hartree energy in eV"][0]
    splitting = (mf.mo_energy[top] - mf.mo_energy[top - 1]) * hartree
    return mol, mf.mo_coeff[:, top], splitting


amplitude = 0.02
loop = [ring_molecule(amplitude, 2*np.pi*k/8) for k in range(8)]
overlaps = []
for k in range(8):
    m1, c1, _ = loop[k]
    m2, c2, _ = loop[(k + 1) % 8]
    overlaps.append(c1 @ gto.intor_cross("int1e_ovlp", m1, m2) @ c2)
molecule_sign = np.prod(np.sign(overlaps))
assert min(abs(np.array(overlaps))) > 0.8
assert molecule_sign == -1
splits = np.array([item[2] for item in loop])
assert np.ptp(splits) / splits.mean() < 0.15
half_split = ring_molecule(amplitude / 2, 0.0)[2]
assert abs(splits[0] / half_split - 2) < 0.2
benzene_split = ring_molecule(basis="6-31g")[2]
phenol_split = ring_molecule(basis="6-31g", phenol=True)[2]
assert abs(benzene_split) < 1e-3
assert phenol_split > 4 * E_JT

# ---------------- printed numbers ----------------
print(f"Vibrational quantum hw: {hw:.3f} eV")
print(f"Trough depth E_JT: {E_JT:.3f} eV")
print(f"Effective mass: {mass_u:.1f} u")
print(f"Temperature: {temperature:.0f} K")
print(f"Force constant K: {K:.1f} eV/nm^2")
print(f"Linear coupling F: {F:.3f} eV/nm")
print(f"Trough radius: {rho0:.5f} nm")
print(f"Vertical gap at trough: {gap:.3f} eV")
print(f"Vibration period: {2*np.pi/omega*1e15:.1f} fs")
print(f"Depth ratio D = E_JT/hw: {D:.4f} (no unit)")
print(f"Loop sign, model hole: {sign_trough:.0f} (no unit)")
print(f"Loop sign, three electrons: {sign3:.0f} (no unit)")
print(f"Loop sign, four electrons: {sign4:.0f} (no unit)")
print(f"Rotor constant B: {B:.5f} eV")
print(f"Trough formula, j=1/2 level: {-E_JT+hw/2+B/4:.5f} eV")
print(f"Full ground level, j=1/2: {levels[0]*hw:.5f} eV")
print(f"Trough formula, j=3/2 level: {-E_JT+hw/2+9*B/4:.5f} eV")
print(f"Full next level, j=3/2: {levels[2]*hw:.5f} eV")
print(f"Trough formula, first spacing 2B: {2*B:.5f} eV")
print(f"Full first spacing: {(levels[2]-levels[0])*hw:.5f} eV")
print(f"Spacing ratio full/2B at D=5: {ratios[0]:.4f} (no unit)")
print(f"Spacing ratio full/2B at D=10: {ratios[1]:.4f} (no unit)")
print(f"Mean vertical energy, full model: {vertical*hw:.5f} eV")
print(f"Mean energy released: {(vertical-levels[0])*hw:.5f} eV")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Radial zero-point energy hw/2: {hw/2:.4f} eV")
print(f"Radial zero-point rms spread: {length/np.sqrt(2):.5f} nm")
print(f"Trial quadratic ratio G/K: {kappa_trial:.3f} (no unit)")
print(f"Quadratic barrier: {barrier_formula(kappa_trial):.5f} eV")
print(f"Trial spin-orbit splitting: {spin_orbit_trial:.4f} eV")
print(f"Geometric phase with it: {phase/np.pi:.5f} pi rad")
print(f"Strain limit 4 E_JT: {4*E_JT:.3f} eV")
print(f"Benzene orbital splitting, RHF/6-31G: {abs(benzene_split):.4f} eV")
print(f"Phenol orbital splitting, RHF/6-31G: {phenol_split:.3f} eV")
print(f"Benzene loop amplitude: {amplitude/10:.4f} nm")
print(f"Benzene loop splitting, smallest: {splits.min():.4f} eV")
print(f"Benzene loop splitting, largest: {splits.max():.4f} eV")
print(f"Benzene splitting at half amplitude: {half_split:.4f} eV")
print(f"Benzene splitting at full amplitude: {splits[0]:.4f} eV")
print(f"Benzene smallest step overlap: {min(np.abs(overlaps)):.4f} (no unit)")
print(f"Loop sign, benzene top orbital: {molecule_sign:.0f} (no unit)")
print("all good")
```

Running it gives:

```
Vibrational quantum hw: 0.075 eV
Trough depth E_JT: 0.100 eV
Effective mass: 12.0 u
Temperature: 300 K
Force constant K: 1614.8 eV/nm^2
Linear coupling F: 17.971 eV/nm
Trough radius: 0.01113 nm
Vertical gap at trough: 0.400 eV
Vibration period: 55.1 fs
Depth ratio D = E_JT/hw: 1.3333 (no unit)
Loop sign, model hole: -1 (no unit)
Loop sign, three electrons: -1 (no unit)
Loop sign, four electrons: 1 (no unit)
Rotor constant B: 0.01406 eV
Trough formula, j=1/2 level: -0.05898 eV
Full ground level, j=1/2: -0.05543 eV
Trough formula, j=3/2 level: -0.03086 eV
Full next level, j=3/2: -0.02656 eV
Trough formula, first spacing 2B: 0.02812 eV
Full first spacing: 0.02887 eV
Spacing ratio full/2B at D=5: 1.1452 (no unit)
Spacing ratio full/2B at D=10: 1.0763 (no unit)
Mean vertical energy, full model: 0.07500 eV
Mean energy released: 0.13043 eV
Thermal energy kT: 0.02585 eV
Radial zero-point energy hw/2: 0.0375 eV
Radial zero-point rms spread: 0.00482 nm
Trial quadratic ratio G/K: 0.010 (no unit)
Quadratic barrier: 0.00400 eV
Trial spin-orbit splitting: 0.0010 eV
Geometric phase with it: 0.99750 pi rad
Strain limit 4 E_JT: 0.400 eV
Benzene orbital splitting, RHF/6-31G: 0.0000 eV
Phenol orbital splitting, RHF/6-31G: 0.771 eV
Benzene loop amplitude: 0.0020 nm
Benzene loop splitting, smallest: 0.1119 eV
Benzene loop splitting, largest: 0.1190 eV
Benzene splitting at half amplitude: 0.0586 eV
Benzene splitting at full amplitude: 0.1190 eV
Benzene smallest step overlap: 0.9133 (no unit)
Loop sign, benzene top orbital: -1 (no unit)
all good
```
